# Norm conservation and inversion in a one-valence-electron ion: limits and scales

### 1. Beside the radial equation: symbols and model

Lengths are in bohr and energies in hartree. One nonrelativistic electron moves about a fixed centre. In the channel of angular momentum $l$, its real radial function $u=rR$ obeys

$$-\tfrac12u''+Wu=\varepsilon u,\qquad W=V_l(r)+\frac{l(l+1)}{2r^2},\tag{1}$$

where $V_l$ is local and independent of energy. A prime means $\partial/\partial r$ and a dot means $\partial/\partial\varepsilon$. Define

$$D=\frac{u'}{u},\qquad N(r)=\int_0^r u^2\,dr.$$

The core radius is $r_c$, and $u_c=u(r_c)$ is taken to be nonzero. Outside integrals and differential equations, $D$ and $N$ are evaluated at $r_c$ unless another radius is named. A tilde marks a quantity of the pseudopotential.

The ion C³⁺ has nuclear charge 6, two core electrons and one valence electron, which sees the charge $Q=$ 4 from far away. As a model of the all-electron problem take

$$V_0=-\frac Qr-\frac{\mu(1-\mu)}{2r^2},\qquad V_{l\ge1}=-\frac Qr,$$

with an assumed quantum defect $\mu=$ 0.15 in the s channel and an assumed defect of zero in the others. All numbers below belong to this model.

Put $b=1-\mu$, with $0\le\mu<\tfrac12$. The regular solution is the one that starts as $r^b$ for $l=0$ and as $r^{l+1}$ otherwise. The s levels are $-Q^2/[2(b+j)^2]$ with $j=0,1,\dots$ The level $j=0$ stands for the core, and $j=1$ is the valence state

$$u_s=A\,r^b(r-r_0)e^{-\kappa r},\qquad A^2=\frac{(2\kappa)^{2b+3}}{2\nu\,\Gamma(2b+1)},\tag{2}$$

where $\nu=1+b$, $\kappa=Q/\nu$, $r_0=b/\kappa$ and $\varepsilon_s=-\kappa^2/2$. Thus $\varepsilon_s=$ −2.34 hartree, and the node lies at $r_0=$ 0.393 bohr. The p reference state is $u_p\propto r^2e^{-Qr/2}$, with $\varepsilon_p=-Q^2/8$. The working radius is $r_c=$ 1.0 bohr.

### 2. At the energy derivative: why a norm appears

Differentiating (1) with respect to energy gives $-\tfrac12\dot u''+(W-\varepsilon)\dot u=u$. This step uses the energy independence of $V_l$. Multiply by $u$ and subtract $\dot u$ times (1):

$$(u\dot u'-u'\dot u)'=-2u^2.$$

The bracket equals $u^2\dot D$, and it vanishes at the origin for the regular solution. Integration gives

$$-\tfrac12u_c^2\,\frac{\partial}{\partial\varepsilon}\frac{u'}{u}\bigg|_{r_c}=\int_0^{r_c}u^2\,dr.\tag{3}$$

Both sides scale with the square of the amplitude, so the quantity that sets $\dot D$ is the length $N/u_c^2$.

The value of $D$ fixes the solution outside $r_c$ up to a factor, and with it the phase shift. Take two potentials that agree outside $r_c$ and whose solutions agree there at a reference energy $\varepsilon_l$. If the enclosed norms are equal, (3) makes $\dot D$ equal too. The two potentials then scatter alike to first order in $\Delta=\varepsilon-\varepsilon_l$.

### 3. At "to first order": the next term

Equation (1) is equivalent to the Riccati equation

$$D'+D^2=2(W-\varepsilon).\tag{4}$$

Two energy derivatives give $\ddot D'+2D\ddot D=-2\dot D^2$. With (3) this becomes $(u^2\ddot D)'=-8N^2/u^2$, so

$$D(\varepsilon_l+\Delta)=D(\varepsilon_l)-\frac{2}{u_c^2}\left[N\Delta+2\Delta^2K+O(\Delta^3)\right],\qquad K=\int_0^{r_c}\frac{N^2}{u^2}\,dr.\tag{5}$$

At a node the integrand has a double pole. It has no residue, because $u''$ and $N'$ vanish there. Since $u^2\ddot D$ is meromorphic near the node, $K$ is then the Hadamard finite part of the integral.

The quadratic term equals the linear one in size at

$$\Delta_*=\frac{N}{2|K|},$$

provided $K\ne0$. The word "window" below means this scale, which compares just these two terms of (5). A pseudopotential that matches $u_c$ and $D$, with a norm error $\delta N=\tilde N-N$, has the mismatch

$$\delta D=\tilde D-D=-\frac{2}{u_c^2}\left[\delta N\,\Delta+2(\tilde K-K)\Delta^2+O(\Delta^3)\right].\tag{6}$$

If $\delta N=0$, the two integrands of $K$ agree beyond $r_c$. The difference $\tilde K-K$ is then the same at every larger radius of comparison.

### 4. At the inversion: what "nodeless" provides

Solving (1) for the potential gives

$$\tilde V_l=\varepsilon_l+\frac{\tilde u''}{2\tilde u}-\frac{l(l+1)}{2r^2}.\tag{7}$$

A positive, twice differentiable $\tilde u$ makes (7) finite at every $r>0$. By Sturm's oscillation theorem it is also the lowest state of its channel, so projection in imaginary time within that channel ends on it. Its local energy is $\varepsilon_l$ at every point, so as a variational Monte Carlo trial function it has zero variance.

To have a definite interior, set $t=r/r_c$ and $y=t^2-1$, and take

$$\tilde u=u_c\,t^{\,l+1}e^{P(y)},\qquad P=p_1y+p_2y^2+gy^3.$$

Continuity of $\tilde u'$ and $\tilde u''$ at $r_c$ requires

$$2p_1=r_cD-(l+1),\qquad 2p_1+8p_2=r_c^2D'+l+1,$$

and makes the potential continuous. Since $y^3<0$ inside the core, $\tilde N$ falls monotonically from infinity to zero as $g$ runs over the real line. The norm condition therefore has one root. Equation (7) becomes

$$\tilde V_l=\varepsilon_l+\frac{(2l+3)P_y+2t^2(P_{yy}+P_y^2)}{r_c^2},$$

where subscripts $y$ denote derivatives. The value at the origin is finite:

$$\tilde V_l(0)=\varepsilon_l+\frac{2l+3}{r_c^2}\,(p_1-2p_2+3g).\tag{8}$$

For the model s channel, $p_1=$ −0.332, $p_2=$ −0.238 and $g=$ 0.377, which give $\tilde V_0(0)=$ 1.48 hartree.

### 5. Beside the units: the independent parameters

With dimensions restored, the left side of (3) is multiplied by $\hbar^2/m$. For a normalised state, $N$ is a pure number, $D$ and $u^2$ are inverse lengths, and $K$ is a squared length. A core therefore carries the energy scale $\hbar^2/(mr_c^2)$, while the Coulomb tail carries $Q^2$ hartree.

Substituting $Qr$ for $r$ removes $Q$ from (1) and from the matching conditions. Hence

$$\tilde V_l(r)=Q^2\,v_l(Qr;\,Qr_c,\mu),\qquad \Delta_*=Q^2F_l(Qr_c,\mu),$$

with dimensionless functions $v_l$ and $F_l$. The independent parameters are $Qr_c$, $\Delta/Q^2$, $l$ and $\mu$. At fixed $\mu$, a small charge and a small core are the same limit of the scaled problem. Doubling $Q$ at fixed $Qr_c$ leaves $N$ unchanged and multiplies the potential and the window by four.

The defect moves the s level and its node:

$$\varepsilon_s=-\frac{Q^2}{8}\left[1+\mu+O(\mu^2)\right],\qquad Qr_0=2-3\mu+\mu^2.$$

At the other end of its range, $\mu\to\tfrac12$, the two exponents at the origin, $1-\mu$ and $\mu$, merge. There $\varepsilon_s\to-2Q^2/9$ and $Qr_0\to\tfrac34$.

### 6. At a small core: the Coulomb channels

Let $Qr_c\ll1$, with $\varepsilon_l$ of order $Q^2$, in a channel without a defect. The regular solution is $u\propto r^{l+1}[1-Qr/(l+1)+\dots]$. Integrating term by term gives

$$\frac{N}{u_c^2}=\frac{r_c}{2l+3}\left[1+\frac{Qr_c}{(l+1)(l+2)}+\dots\right],$$

$$\Delta_*=\frac{(2l+3)(2l+5)}{2r_c^2}\left[1-\frac{2Qr_c}{(l+1)(l+3)}+\dots\right].$$

The leading terms contain no charge: they are those of a free particle. At large $l$ the leading term of the window grows as $2l^2/r_c^2$. The displayed first-order corrections reach the leading terms at $Qr_c=(l+1)(l+2)$ and $Qr_c=(l+1)(l+3)/2$, respectively. For $l=1$ these values are 6 and 4. The working radius has $Qr_c=4$, so it lies outside the range of the small-core formula for $\Delta_*$.

The depth of the p potential follows from the same expansion. With $x=Qr_c/2$, the reference state has $u^2/u_c^2=t^4e^{2x(1-t)}$, so $p_1=-x/2$ and $p_2=x/8$. Write

$$g=g_1x+g_2x^2+\dots,\qquad \varphi=-\tfrac12y+\tfrac18y^2+g_1y^3.$$

The norm condition at orders $x$ and $x^2$ reads

$$\int_0^1t^4\left[\varphi-(1-t)\right]dt=0,$$

$$g_2\int_0^1t^4(1-t^2)^3dt=\int_0^1t^4\left[\varphi^2-(1-t)^2\right]dt.$$

These give $g_1=-11/96$ and $g_2=$ −0.00848. Equation (8) becomes

$$\tilde V_1(0)=-c_1\frac{Q}{r_c}-c_2Q^2+O(Q^3r_c),$$

with $c_1=\tfrac52(\tfrac34-3g_1)=$ 2.73 and $c_2=\tfrac18-\tfrac{15}{4}g_2=$ 0.157. At the working radius the two terms sum to −13.45 hartree, while solving the full norm condition gives −13.51 hartree.

For the mismatch, put $f=\varphi-(1-t)$, so that $\tilde u^2-u^2=2xu_c^2t^4f$ to first order. The variation of $K$ has two parts, one from $N^2$ and one from $1/u^2$. Integrating the first by parts, with $\delta N=0$ at $r_c$, gives

$$\tilde K-K=-\left(\tfrac25+\tfrac2{25}\right)x\,u_c^2r_c^3\int_0^1t^6f\,dt.$$

By (6), the leading mismatch is

$$\delta D=c_3\,Qr_c^4\Delta^2,\qquad c_3=\frac{24}{25}\int_0^1t^6f\,dt,$$

with $c_3=$ 6.66 × 10⁻⁵. In this limit, halving $r_c$ divides the mismatch by sixteen and doubles the depth of the potential.

### 7. At a small core: the s channel meets its node

For $r_c<r_0$ the outer function contains the node, so no nodeless $\tilde u$ exists. The small parameter of this channel is $d=r_c-r_0>0$. From (2),

$$D=\frac1d-\frac{\kappa d}{r_c}.$$

A large $D$ forces a barrier, whatever form is chosen for the interior. Suppose that $\tilde V_0$ is bounded, that $\tilde u>0$, and that $\tilde V_0-\varepsilon_s\le q^2/2$ throughout the core. Then

$$\left(\tilde u'\sinh qr-q\tilde u\cosh qr\right)'=\left[2(\tilde V_0-\varepsilon_s)-q^2\right]\tilde u\sinh qr\le0.$$

The differentiated bracket starts from zero, so $D\le q\coth qr_c$. The right side rises monotonically with $q$ from the value $1/r_c$. Whenever $r_cD>1$, therefore,

$$\max_{r<r_c}\tilde V_0-\varepsilon_s\ge\tfrac12q^2,\qquad\text{where}\quad q\coth qr_c=D.\tag{9}$$

The bound does not use the norm condition. As $d\to0$, the root $q$ approaches $D$ up to exponentially small terms, and

$$\tfrac12q^2=\frac{1}{2d^2}-\frac{\kappa}{r_0}+O(d).$$

For $r_c=$ 0.5 bohr, (9) demands a barrier of at least 39.5 hartree above $\varepsilon_s$. The two asymptotic terms give 38.3 hartree.

The bound sets in at $r_cD=1$, which reduces to $d^2=r_0/\kappa$. The crossover radius is

$$r_\times=\frac{b+\sqrt b}{\kappa},$$

or 0.820 bohr. The working radius lies above it, so (9) imposes no barrier there.

### 8. At a large core: the window closes

For $\kappa r_c\gg\nu$, the norm $N$ tends to one and $u_c^2$ falls as $r_c^{2\nu}e^{-2\kappa r_c}$. By (3), $|\dot D|$ grows exponentially.

The integral $K$ is now dominated by its upper end. Since $(u^{-2})'=2|D|\,u^{-2}$ in the tail, one integration by parts gives $K=[1+O(r_c^{-2})]/(2|D|u_c^2)$. With $|D|=\kappa-\nu/r_c+O(r_c^{-2})$,

$$\Delta_*=\kappa u_c^2\left[1-\frac{\nu}{\kappa r_c}+O(r_c^{-2})\right].\tag{10}$$

The window thus shrinks exponentially for a large core, in place of the power $r_c^{-2}$ found for a small core in a Coulomb channel. The correction in (10) reaches the leading term at $r_c=\nu^2/Q$.

At $r_c=$ 4.0 bohr, the integrals give $\Delta_*=$ 0.00117 hartree and (10) gives 0.00122 hartree. With nearly the whole norm enclosed, the quadratic term in (5) thus reaches the linear one at a small energy offset.

### 9. Beside the energy offset: near and far

At the working radius the model s channel has $N=$ 0.291, $u_c^2=$ 0.832 per bohr and $D=$ 0.336 per bohr. Equation (3) gives $\dot D=$ −0.701 in atomic units. The second-order integrals are $K=$ 0.0151 bohr² for the function with a node and $\tilde K=$ 0.0173 bohr² for its nodeless replacement.

For small $\Delta$ and conserved norm, the leading mismatch in (6), divided by the linear change of $D$ in (5), has the size $|\Delta|/\Delta_t$, where

$$\Delta_t=\frac{N}{2|\tilde K-K|}.$$

The two energy scales answer different questions. The curvature of $D$ itself sets $\Delta_*$, and the difference between the two curvatures sets $\Delta_t$. For an offset equal to the spacing between the model's valence level and its next s level, 1.35 hartree, the ratio $|\Delta|/\Delta_t$ is 2.1 percent.

A norm error restores a linear term in (6). That term exceeds the quadratic one for $|\Delta|<\Delta_t|\delta N|/N$, so it controls the mismatch sufficiently near the reference energy.

Far below the lowest level of either potential, which in the s channel means far below the core level, write $\varepsilon=-k^2/2$ and let $k\to\infty$ at fixed $r_c$. In this limit the regular solution grows outward at $r_c$, and a series in $1/k$ inserted in (4) gives

$$D=k+\frac Wk-\frac{W'}{2k^2}+O(k^{-3}).$$

The first two terms are common to both potentials, because they agree at $r_c$. What remains is

$$\delta D=\frac{\tilde V_l'-V_l'}{4\varepsilon}+O(|\varepsilon|^{-3/2}),$$

with the slopes taken at $r_c$ from inside. In this regime the mismatch is set by the smoothness of the join.

### 10. At "from a correlated density": the tail and the core

Suppose a correlated calculation supplies a radial valence density $\rho_v(r)$, which is normalised to one, assigned to one channel and positive for $r\ge r_c$. Set $u=\sqrt{\rho_v}$ there. Equation (7) then defines the outer potential, and

$$N=1-\int_{r_c}^\infty\rho_v\,dr$$

supplies the norm, so the construction uses no value from inside the core. Equation (3) applies to the one-electron potential thus defined.

A tail $u\propto r^\nu e^{-\kappa r}$ gives

$$V_l=\varepsilon_l+\frac{\kappa^2}{2}-\frac{\kappa\nu}{r}+O(r^{-2}).$$

The limit $-Q/r$ therefore requires $\varepsilon_l=-\kappa^2/2$ and $\kappa\nu=Q$. An error in $\varepsilon_l$ shifts the potential by the same constant at every radius.

If the total density is inverted instead, the core contributes. Model the total as $u_s^2+2w^2$, with $w=2\zeta^{3/2}re^{-\zeta r}$ and an assumed exponent $\zeta=$ 5.7 per bohr. Its square root is $u_s\sqrt{1+\eta}$, where $\eta=2w^2/u_s^2$. To first order in $\eta$, (7) changes by $\eta''/4+D\eta'/2$. With $D_w=w'/w$ one has $\eta'=2(D_w-D)\eta$, so at radius $r$

$$\delta V=\eta\left[D_w(D_w-D)+\tfrac12(D_w'-D')\right].\tag{11}$$

At large $r$ this becomes

$$\delta V=\eta\left[\zeta(\zeta-\kappa)+\frac{\kappa-\zeta\mu}{r}+O(r^{-2})\right].$$

The second derivative thus multiplies the core fraction by an energy of order $\zeta^2$. At the working radius $\eta=$ 0.0199, and (11) gives $\delta V=$ 0.498 hartree.

The error falls to a tolerance of 0.001 hartree at $r_\tau=$ 1.67 bohr. Asymptotically, each further factor of ten costs a distance $\ln 10/[2(\zeta-\kappa)]$, or 0.325 bohr.

### 11. Beside a sampled density: narrow and wide bins

Let the valence density be estimated from $M$ independent samples, in bins of width $h$. Treat the counts as independent Poisson variables with mean $Mu^2h\gg1$. The relative error of $u$ in one bin is then $1/(2\sqrt{Mu^2h})$.

Replace $u''$ in (7) by the three-point difference. The squares of its weights sum to $6/h^4$, so to leading order in $h$ the variance of the potential is

$$\sigma^2=\frac{3}{8Mu^2h^5}.$$

There are two biases of order $h^2$. The difference formula adds $h^2u''''/12$ to $u''$. Averaging over a bin multiplies $u$ by $1+h^2\chi/48$, where $\chi=(u^2)''/u^2$. Together they shift the potential by $\beta h^2$, with

$$\beta=\frac{u''''}{24u}+\frac{\chi''+2D\chi'}{96}.$$

Noise dominates for narrow bins and bias for wide ones. For $\beta\ne0$, the mean square error $\beta^2h^4+\sigma^2$ is least at

$$h_*=\left(\frac{15}{32Mu^2\beta^2}\right)^{1/9},$$

where its square root is $3|\beta|h_*^2/\sqrt5$. The error of this estimator therefore falls as $M^{-2/9}$.

For the model s state at $r=$ 2.0 bohr, $\beta=$ −0.473 in atomic units. With $M=$ 10⁸ samples, the best width is 0.163 bohr and the error is 0.0170 hartree. Halving that error takes 22.6 times as many samples.

### 12. Beside the choice of radius: the crossovers together

| Crossover | Position | Model C³⁺ |
|---|---|---|
| s channel: lower limit of $r_c$ | $r_0$ | 0.393 bohr |
| s channel: onset of the bound (9) | $r_\times$ | 0.820 bohr |
| s channel: correction in (10) equals leading term | $\nu^2/Q$ | 0.856 bohr |
| p channel: first-order correction to $\Delta_*$ equals leading term | $4/Q$ | 1.00 bohr |
| p channel: first-order correction to $N/u_c^2$ equals leading term | $6/Q$ | 1.50 bohr |
| Core error falls to the tolerance | $r_\tau$ | 1.67 bohr |
| s channel, working radius: quadratic term equals linear term | $\Delta_*$ | 9.67 hartree |
| s channel, working radius: leading mismatch equals linear term | $\Delta_t$ | 65.9 hartree |

In the model, $r_\tau$ exceeds both $r_\times$ and $\nu^2/Q$. Inverting the total density within the stated tolerance therefore puts the core radius beyond these two radii. Moving it from 1.0 bohr out to $r_\tau$ narrows the s-channel window $\Delta_*$ from 9.67 to 1.10 hartree. Subtracting the core density before the inversion removes the error (11) and allows the smaller radius.